# Doping a 50 nm bulk transistor to twice its scale length: test program

```python
"""Uniform body doping for a bulk silicon MOSFET with gate length L = 2*lambda.

Result under test:
  W = lambda - (lambda/pi)*atan(r*tan(pi*t/lambda)),  N = 2*eps_si*psi/(q*W**2)
lambda: scale length, disturbances vary as exp(-pi*y/lambda) along the channel
t: oxide thickness; W: depletion depth; r: eps_si/eps_ox
psi: depletion band bending; N: acceptor density; q: elementary charge
Lengths are in nm, potentials in V and densities in cm^-3 unless noted.
Material and device parameters are rough typical values for silicon logic.
"""
import numpy as np
import scipy.sparse as sp
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.sparse.linalg import spsolve
from scipy.special import ai_zeros

Q = sc.e
EPS0_CM = sc.epsilon_0 / 100.0
K_SI, K_OX = 11.7, 3.9
R = K_SI / K_OX
GATE, T_OX, PSI = 50.0, 1.5, 1.0
TEMP = 300.0
VT = sc.k * TEMP / Q
GAP, NI_300 = 1.12, 1.0e10


def depletion_depth(scale, oxide):
    return scale - scale / np.pi * np.arctan(R * np.tan(np.pi * oxide / scale))


def doping(depth, bending):
    return 2 * K_SI * EPS0_CM * bending / (Q * (depth * 1e-7) ** 2)


scale = GATE / 2
W = depletion_depth(scale, T_OX)
N = doping(W, PSI)
W_simple = scale - R * T_OX
N_simple = doping(W_simple, PSI)
charge = Q * N / EPS0_CM * 1e-14       # qN/eps0 in V/nm^2
curvature = charge / K_SI              # qN/eps_si in V/nm^2
field = 2 * PSI / W                    # V/nm
v_ox = R * field * T_OX
v_gate = PSI + v_ox                    # gate potential less flat-band voltage


# Finite-volume operators for a layered plane
def stiffness(nodes, coefficient):
    d = coefficient / np.diff(nodes)
    main = np.zeros(len(nodes))
    main[:-1] += d
    main[1:] += d
    return sp.diags([-d, main, -d], [-1, 0, 1], format="csr")


def control_widths(nodes, coefficient):
    h = coefficient * np.diff(nodes)
    width = np.zeros(len(nodes))
    width[:-1] += h / 2
    width[1:] += h / 2
    return width


def solve_plane(x, y, fixed, values, rho, mobile_holes=False):
    """Solve Poisson's equation; x is depth, y is distance along the channel."""
    middle = (x[1:] + x[:-1]) / 2
    eps = np.where(middle < 0, K_OX, K_SI)
    silicon = (middle > 0).astype(float)
    wy = control_widths(y, np.ones(len(y) - 1))
    A = (sp.kron(stiffness(x, eps), sp.diags(wy))
         + sp.kron(sp.diags(control_widths(x, eps)),
                   stiffness(y, np.ones(len(y) - 1)))).tocsr()
    source = rho * np.outer(control_widths(x, silicon), wy).ravel()
    held = fixed.ravel()
    free = ~held
    pot = values.ravel().astype(float).copy()
    Aff = A[free][:, free].tocsc()
    b = -A[free][:, held] @ pot[held]
    s = source[free]
    if not mobile_holes:
        pot[free] = spsolve(Aff, b - s)
        return pot.reshape(fixed.shape)
    u = np.zeros(free.sum())           # lower solution: Newton rises steadily
    for _ in range(150):
        holes = np.exp(-u / VT)
        residual = Aff @ u + s * (1 - holes) - b
        jac = (Aff + sp.diags(s * holes / VT)).tocsc()
        step = spsolve(jac, -residual, permc_spec="MMD_AT_PLUS_A")
        u += step
        if np.max(np.abs(step)) < 1e-7:
            break
    else:
        raise AssertionError("Poisson iteration did not converge")
    pot[free] = u
    return pot.reshape(fixed.shape)


# Transverse eigenvalue from the differential equation
x_box = np.r_[np.linspace(-T_OX, 0, 7)[:-1], np.linspace(0, W, 81)]
mid = (x_box[1:] + x_box[:-1]) / 2
eps_box = np.where(mid < 0, K_OX, K_SI)
T_matrix = stiffness(x_box, eps_box).toarray()[1:-1, 1:-1]
M_matrix = np.diag(control_widths(x_box, eps_box)[1:-1])
k2 = eigh(T_matrix, M_matrix, eigvals_only=True, subset_by_index=[0, 0])[0]
scale_numeric = np.pi / np.sqrt(k2)
assert abs(scale_numeric / scale - 1) < 1e-3

# Decay of a disturbance applied to one end of a long stack
y_long = np.arange(0, 151, 1.0)
fixed = np.zeros((len(x_box), len(y_long)), bool)
fixed[[0, -1], :] = True
fixed[:, [0, -1]] = True
values = np.zeros(fixed.shape)
values[1:-1, 0] = 1.0
laplace = solve_plane(x_box, y_long, fixed, values, 0.0)
surface_box = np.flatnonzero(x_box == 0)[0]
decay_numeric = laplace[surface_box, 75] / laplace[surface_box, 50]
decay_formula = np.exp(-np.pi * 25 / scale)
assert abs(decay_numeric / decay_formula - 1) < 0.01

# Source and drain with a fixed depletion edge
v_bi = VT * np.log(N / NI_300) + GAP / 2


def fixed_edge_barrier(length, drain):
    y = np.arange(0, length + 1, 1.0)
    held = np.zeros((len(x_box), len(y)), bool)
    held[[0, -1], :] = True
    held[:, [0, -1]] = True
    val = np.zeros(held.shape)
    for column, wall in ((0, v_bi), (-1, v_bi + drain)):
        oxide_line = v_gate + (wall - v_gate) * (x_box + T_OX) / T_OX
        val[:, column] = np.where(x_box < 0, oxide_line, wall)
    val[0, :] = v_gate
    val[-1, :] = 0
    pot = solve_plane(x_box, y, held, val, charge)
    return pot[surface_box, 1:-1].min()


V_LOW, V_HIGH = 0.05, 1.0
shift_box = {}
for length in (50, 100, 150):
    shift_box[length] = (fixed_edge_barrier(length, V_HIGH)
                         - fixed_edge_barrier(length, V_LOW))
ratio_box = shift_box[150] / shift_box[100]
ratio_formula = np.exp(-np.pi * 50 / (2 * scale))
assert abs(ratio_box / ratio_formula - 1) < 0.03

# One-dimensional Poisson equation with mobile holes
debye = np.sqrt(VT / curvature)
start = 1e-3 * VT


def reached(_, u):
    return u[0] - PSI


reached.terminal = True
profile = solve_ivp(
    lambda _, u: [u[1], curvature * (1 - np.exp(-u[0] / VT))],
    (0, 100), [start, start / debye], events=reached, rtol=1e-9, atol=1e-12)
assert len(profile.t_events[0]) == 1
field_holes = profile.y_events[0][0][1]
W_charge = field_holes / curvature
assert abs(W_charge / (W * np.sqrt(1 - VT / PSI)) - 1) < 1e-4

# Free depletion edge and source/drain regions of finite depth
XJ = 25.0
x_dev = np.r_[np.linspace(-T_OX, 0, 4)[:-1], np.arange(0, 40, 1.0),
              np.arange(40, 81, 2.0)]


def free_edge_device(length, drain):
    y = np.arange(-20, length + 21, 1.0)
    X, Y = np.meshgrid(x_dev, y, indexing="ij")
    gate = (X == x_dev[0]) & (Y >= 0) & (Y <= length)
    left = (X >= 0) & (X <= XJ) & (Y <= 0)
    right = (X >= 0) & (X <= XJ) & (Y >= length)
    bottom = X == x_dev[-1]
    val = v_gate * gate + v_bi * left + (v_bi + drain) * right
    pot = solve_plane(x_dev, y, gate | left | right | bottom, val, charge, True)
    inside = (y > 0) & (y < length)
    si = x_dev >= 0
    channel = pot[si][:, inside]
    best = channel.max(axis=0)
    place = np.argmin(best)
    depth = x_dev[si][np.argmax(channel[:, place])]
    centre = pot[np.flatnonzero(x_dev == 0)[0], np.argmin(abs(y - length / 2))]
    return channel[0].min(), depth, centre


low50, _, _ = free_edge_device(50, V_LOW)
high50, leak_depth, _ = free_edge_device(50, V_HIGH)
low100, _, _ = free_edge_device(100, V_LOW)
high100, _, _ = free_edge_device(100, V_HIGH)
_, _, centre150 = free_edge_device(150, V_LOW)
psi_1d = brentq(lambda p: p + R * T_OX * np.sqrt(2 * curvature * (p - VT))
                - v_gate, 0.5, 1.5)
assert abs(centre150 - psi_1d) < 0.005
assert high50 - low50 > high100 - low100 > 0

# Confinement: triangular well, six silicon valleys
ML, MT = 0.916, 0.19
t_zero = 3 * np.pi * (4 * np.arange(1, 4001) - 1) / 8
airy = t_zero ** (2 / 3) * (1 + 5 / (48 * t_zero**2) - 5 / (36 * t_zero**4))
assert np.allclose(airy[:10], -ai_zeros(10)[0], rtol=5e-4)


def well_energy(mass, f_nm):
    force = Q * f_nm * 1e9
    return (sc.hbar**2 * force**2 / (2 * mass * sc.m_e)) ** (1 / 3) / Q


def sheet_ratio(f_nm):
    kt = sc.k * TEMP
    nc = 12 * np.sqrt(ML * MT**2) * (2 * np.pi * sc.m_e * kt / sc.h**2) ** 1.5
    classical = nc * VT / (f_nm * 1e9)
    quantum = 0.0
    for g, mz, md in ((2, ML, MT), (4, MT, np.sqrt(ML * MT))):
        levels = well_energy(mz, f_nm) * airy
        quantum += (g * md * sc.m_e * kt / (np.pi * sc.hbar**2)
                    * np.exp(-levels / VT).sum())
    return quantum / classical


weak_ratio = sheet_ratio(1e-4)
assert abs(weak_ratio - 1) < 0.03
ground = well_energy(ML, field) * airy[0]
extra_bending = -VT * np.log(sheet_ratio(field))
N_quantum = doping(W, PSI + extra_bending)

# Polysilicon gate depletion
N_POLY = 1e20
poly_depth = K_SI * EPS0_CM * field * 1e7 / (Q * N_POLY) * 1e7
N_poly_corrected = doping(depletion_depth(scale, T_OX + poly_depth / R), PSI)

# Random dopants: charge-sheet weight and threshold spread
sheet = 1e-5 * N * W                   # same density-times-nm unit as N*W
for depth in (0.2 * W, 0.7 * W):
    new_W = np.sqrt(W**2 - 2 * sheet * depth / N)
    weight = (N * new_W + sheet - N * W) / sheet
    assert abs(weight - (1 - depth / W)) < 1e-4
WIDTH = 50.0
dopants = N * 1e-21 * W * GATE * WIDTH
cox = K_OX * EPS0_CM / (T_OX * 1e-7)
area = GATE * WIDTH * 1e-14
sigma_vt = Q / (cox * area) * np.sqrt(dopants / 3)

# Temperature and the alternative natural length
bend_300 = 2 * VT * np.log(N / NI_300)
HOT = 358.0
vt_hot = sc.k * HOT / Q
ni_hot = NI_300 * (HOT / TEMP) ** 1.5 * np.exp(GAP / 2 * (1 / VT - 1 / vt_hot))
bend_hot = 2 * vt_hot * np.log(N / ni_hot)
W_alt = scale**2 / (R * T_OX)
N_alt = doping(W_alt, PSI)
scale_alt = brentq(lambda s: depletion_depth(s, T_OX) - W_alt, 100, 200)

# Tunnelling through the oxide and at the drain junction
BARRIER, M_OX = 3.1, 0.4


def oxide_transmission(thickness):
    def kappa(z):
        energy = Q * (BARRIER - v_ox * z / thickness)
        return np.sqrt(2 * M_OX * sc.m_e * energy) / sc.hbar * 1e-9
    return np.exp(-2 * quad(kappa, 0, thickness)[0])


trans = oxide_transmission(T_OX)
thin_gain = oxide_transmission(T_OX - 0.2) / trans
KANE_A, KANE_B = 4e14, 1.9e7           # cm^-1/2 V^-5/2 s^-1 and V/cm
f_peak = np.sqrt(2 * Q * N * (v_bi + V_HIGH) / (K_SI * EPS0_CM))
btbt = K_SI * EPS0_CM / N * quad(
    lambda f: KANE_A * f**2.5 * np.exp(-KANE_B / f), 0.05 * f_peak, f_peak)[0]
btbt_width = btbt * 1e-4 * XJ * 1e-7

print(f"Gate length; oxide thickness: {GATE:.1f}; {T_OX:.1f} nm")
print(f"Band bending: {PSI:.2f} V; permittivities {K_SI:.1f}, {K_OX:.1f}")
print(f"Scale length; decay length: {scale:.2f}; {scale/np.pi:.2f} nm")
print(f"Depletion depth, full root: {W:.2f} nm")
print(f"REQUIRED DOPING, full root: {N:.3e} cm^-3 = {N*1e6:.3e} m^-3")
print(f"Depletion depth, thin-oxide estimate: {W_simple:.2f} nm")
print(f"Doping, thin-oxide estimate: {N_simple:.3e} cm^-3")
print(f"Scale length from numerical eigenvalue: {scale_numeric:.3f} nm")
print(f"25 nm decay, 2D solution; formula: {decay_numeric:.5f}; {decay_formula:.5f}")
print(f"Factor exp(-pi*L/(2*lambda)): {np.exp(-np.pi*GATE/(2*scale)):.4f}")
print(f"Shift ratio 150/100 nm, 2D; formula: {ratio_box:.5f}; {ratio_formula:.5f}")
for trial in (45.0, 55.0):
    n_trial = doping(depletion_depth(trial / 2, T_OX), PSI)
    print(f"Doping for gate length {trial:.0f} nm: {n_trial:.3e} cm^-3")
print(f"Surface silicon field: {field*10:.3f} MV/cm")
print(f"Oxide field: {R*field*10:.3f} MV/cm; oxide voltage: {v_ox:.3f} V")
print(f"Charge-equivalent depth with mobile holes: {W_charge:.2f} nm")
print(f"Twice bulk potential at {TEMP:.0f} K: {bend_300:.3f} V")
print(f"Twice bulk potential at {HOT:.0f} K: {bend_hot:.3f} V")
print(f"Other definition: depth {W_alt:.1f} nm, doping {N_alt:.3e} cm^-3")
print(f"Other definition: actual lambda {scale_alt:.1f} nm, L/lambda {GATE/scale_alt:.3f}")
print(f"Other definition: exp(-pi*L/(2*lambda)) {np.exp(-np.pi*GATE/(2*scale_alt)):.3f}")
print(f"Source built-in potential: {v_bi:.3f} V; junction depth: {XJ:.0f} nm")
print(f"Drain voltages compared: {V_LOW:.2f} and {V_HIGH:.2f} V")
print(f"Barrier shift, fixed edge, 50 nm: {1000*shift_box[50]:.1f} mV")
print(f"Shift of surface potential minimum (no source barrier), free edge, 50 nm: {1000*(high50-low50):.1f} mV")
print(f"Surface barrier shift, free edge, 100 nm: {1000*(high100-low100):.2f} mV")
print(f"Easiest electron path depth, 50 nm, high drain: {leak_depth:.1f} nm")
print(f"Long-gate surface potential, 2D; 1D: {centre150:.4f}; {psi_1d:.4f} V")
print(f"Confinement ground level: {ground:.3f} eV")
print(f"Weak-field quantum/classical sheet ratio: {weak_ratio:.4f}")
print(f"Extra band bending from confinement: {extra_bending:.3f} V")
print(f"Doping with confinement, same depth: {N_quantum:.3e} cm^-3")
print(f"Poly gate doping: {N_POLY:.1e} cm^-3; depletion: {poly_depth:.2f} nm")
print(f"Body doping with poly depletion: {N_poly_corrected:.3e} cm^-3")
print(f"Mean dopants for {WIDTH:.0f} nm width: {dopants:.0f}")
print(f"Random-dopant threshold spread: {1000*sigma_vt:.1f} mV")
print(f"Oxide barrier: {BARRIER:.1f} eV; tunnelling mass: {M_OX:.1f} m_e")
print(f"Oxide WKB transmission: {trans:.2e}; 0.2 nm thinner: x {thin_gain:.1f}")
print(f"Drain junction peak field at 1 V, planar estimate: {f_peak/1e6:.2f} MV/cm")
print(f"Band-to-band current density, rough planar estimate: {btbt:.1e} A/cm^2")
print(f"Band-to-band current per gate width, planar side wall only, no corner or bottom: {btbt_width:.1e} A/um")
print("ALL CHECKS PASSED")
```

Printed output:

```
Gate length; oxide thickness: 50.0; 1.5 nm
Band bending: 1.00 V; permittivities 11.7, 3.9
Scale length; decay length: 25.00; 7.96 nm
Depletion depth, full root: 20.86 nm
REQUIRED DOPING, full root: 2.971e+18 cm^-3 = 2.971e+24 m^-3
Depletion depth, thin-oxide estimate: 20.50 nm
Doping, thin-oxide estimate: 3.077e+18 cm^-3
Scale length from numerical eigenvalue: 25.001 nm
25 nm decay, 2D solution; formula: 0.04332; 0.04321
Factor exp(-pi*L/(2*lambda)): 0.0432
Shift ratio 150/100 nm, 2D; formula: 0.04336; 0.04321
Doping for gate length 45 nm: 3.805e+18 cm^-3
Doping for gate length 55 nm: 2.380e+18 cm^-3
Surface silicon field: 0.959 MV/cm
Oxide field: 2.876 MV/cm; oxide voltage: 0.431 V
Charge-equivalent depth with mobile holes: 20.59 nm
Twice bulk potential at 300 K: 1.009 V
Twice bulk potential at 358 K: 0.971 V
Other definition: depth 138.9 nm, doping 6.704e+16 cm^-3
Other definition: actual lambda 143.4 nm, L/lambda 0.349
Other definition: exp(-pi*L/(2*lambda)) 0.578
Source built-in potential: 1.064 V; junction depth: 25 nm
Drain voltages compared: 0.05 and 1.00 V
Barrier shift, fixed edge, 50 nm: 18.6 mV
Shift of surface potential minimum (no source barrier), free edge, 50 nm: 39.0 mV
Surface barrier shift, free edge, 100 nm: 2.25 mV
Easiest electron path depth, 50 nm, high drain: 0.0 nm
Long-gate surface potential, 2D; 1D: 1.0047; 1.0046 V
Confinement ground level: 0.170 eV
Weak-field quantum/classical sheet ratio: 0.9922
Extra band bending from confinement: 0.124 V
Doping with confinement, same depth: 3.339e+18 cm^-3
Poly gate doping: 1.0e+20 cm^-3; depletion: 0.62 nm
Body doping with poly depletion: 3.109e+18 cm^-3
Mean dopants for 50 nm width: 155
Random-dopant threshold spread: 20.0 mV
Oxide barrier: 3.1 eV; tunnelling mass: 0.4 m_e
Oxide WKB transmission: 6.79e-08; 0.2 nm thinner: x 9.0
Drain junction peak field at 1 V, planar estimate: 1.38 MV/cm
Band-to-band current density, rough planar estimate: 2.4e-02 A/cm^2
Band-to-band current per gate width, planar side wall only, no corner or bottom: 6.0e-12 A/um
ALL CHECKS PASSED
```
